\section{Valley interference and the hopping exponent}

For donors whose wavefunctions decay as ellipsoids, the resistivity of nearest-neighbour hopping is
\begin{equation}
\rho_3=\rho_0\,e^{\xi_0},\qquad
\xi_0=\frac{\alpha}{(Na^2b)^{1/3}},\qquad \alpha\approx 1.73.
\label{eq:result}
\end{equation}
Here $N$ is the donor density, $b$ is the decay length along the ellipsoid axis $z$, and $a$ is the decay length across it. The full resistivity is $\rho=\rho_3\exp(\varepsilon_3/k_BT)$, with an activation factor taken as common to all pairs.

This page examines one assumption behind \eqref{eq:result}: \emph{the resistance between two donors depends on their separation only through the ellipsoidal distance}. Two valleys on one axis break it, because their contributions to the tunnelling amplitude interfere. To first order, the exponent becomes
\begin{equation}
\xi_c=\xi_0+2\ln 2 .
\label{eq:answer}
\end{equation}
With $\rho_0$ held fixed, interference multiplies $\rho_3$ by 4.

\section{Where the assumption enters}

Let $E>0$ be the donor binding energy, and let $m_t$ and $m_l$ be the transverse and longitudinal masses. Far from the donor, write the envelope as $F\sim e^{-S}$. The leading part of the effective-mass equation is
\begin{equation}
\frac{\hbar^2}{2m_t}\left(\frac{\partial S}{\partial\varrho}\right)^2
+\frac{\hbar^2}{2m_l}\left(\frac{\partial S}{\partial z}\right)^2=E ,
\end{equation}
where $\varrho$ is the distance from the $z$ axis. It is solved by
\begin{equation}
S=\sqrt{\frac{\varrho^2}{a^2}+\frac{z^2}{b^2}},\qquad
a=\frac{\hbar}{\sqrt{2m_tE}},\qquad b=\frac{\hbar}{\sqrt{2m_lE}} .
\end{equation}

Now take two donors separated by $\mathbf R=(X,Y,Z)$. Define the scaled vector $\mathbf s=(X/a,\,Y/a,\,Z/b)$ and its length $s=|\mathbf s|$. By the triangle inequality, the product of the two envelopes is nowhere larger in exponential order than $e^{-s}$, and it reaches that order on the line joining the donors. The single-valley resonance integral is therefore $J\propto e^{-s}$, apart from slower factors that are left in $\rho_0$.

The hopping rate is proportional to the square of the resonance integral, so the pair resistance is
\begin{equation}
R_{ij}=R_0\,e^{2s_{ij}} .
\label{eq:single}
\end{equation}
This is the step that uses the assumption. All directional dependence has disappeared into $s$.

The rest is percolation. Connect every pair with $2s_{ij}\le\xi$, and raise $\xi$ until an infinite cluster appears. Donors placed independently and uniformly in space remain so in the scaled coordinates, with density $Na^2b$. The connected region around a donor is a ball there. The threshold is set by the critical mean number of connections per site, $B_c$, for which this page takes the input value 2.7:
\begin{equation}
\frac{4\pi}{3}\,Na^2b\,s_c^3=B_c,\qquad
\xi_0=2s_c,\qquad
\alpha=2\left(\frac{3B_c}{4\pi}\right)^{1/3}.
\end{equation}

The same scaling fixes the anisotropy of the prefactor. Let the isotropic scaled network have conductivity $\Sigma$. A laboratory field $\mathcal E$ along an axis with decay length $L$ gives a drop $\mathcal E L$ per unit scaled length. Equating the dissipated power gives a laboratory conductivity $\Sigma L^2/(a^2b)$ along that axis. Hence $\rho_{\parallel}/\rho_{\perp}=a^2/b^2=m_l/m_t$, while the exponent is the same in both directions.

\section{What two valleys change}

The model for Si:P compressed along a cube axis takes $z$ along that axis and places the donor electron in two valleys, at $+k_0$ and $-k_0$ on that axis. Both valleys have the same ellipsoid, so they share one envelope $F$. The state on donor $i$ is
\begin{equation}
\psi_i(\mathbf r)=\sum_{\nu=\pm1}c_\nu\,F(\mathbf r-\mathbf R_i)\,
u_\nu(\mathbf r)\,e^{i\nu k_0(z-z_i)},\qquad |c_\nu|^2=\tfrac12 ,
\end{equation}
with the same coefficients $c_\nu$ on every donor and lattice-periodic factors $u_\nu$.

Envelopes are taken to vary smoothly on the scale $1/k_0$, so the rapidly oscillating products of opposite valleys are dropped. Each valley then contributes $J/2$ with its own phase:
\begin{equation}
I_{ij}=\frac{J}{2}\left(e^{ik_0Z}+e^{-ik_0Z}\right)=J\cos(k_0Z).
\end{equation}
The relative sign of $c_+$ and $c_-$ does not matter, since only $|c_\nu|^2$ enters. In place of \eqref{eq:single} we have
\begin{equation}
R_{ij}=R_0\,e^{2s_{ij}+w_{ij}},\qquad w_{ij}=-\ln\cos^2(k_0Z_{ij})\ge 0 .
\label{eq:double}
\end{equation}
The extra term is zero when the valleys interfere constructively and diverges when they cancel. It is not a function of $s$, so the connected region is no longer a ball.

\section{Deriving the correction}

\subsection{Why the volume decides at first order}

Suppose the connected region differs from the critical ball by a thin layer at its surface. Let $h(\mathbf n)$ be the net thickness added in direction $\mathbf n$, counted negative where connections are lost. Assume that the threshold responds linearly to a small $h$.

In the scaled coordinates the donor distribution is statistically unchanged by rotations, so rotating $h$ cannot change the response. Averaging over all rotations replaces $h(\mathbf n)$ by its mean over directions. A uniform layer merely makes another ball, which is critical at zero added thickness. Therefore, \emph{to first order, the deformed region is critical when its volume equals that of the critical ball}.

The phases of the three pairs in a triangle of donors are not independent, because their $Z$ values add. This does not affect the present order, since a linear response sees one altered connection at a time.

\subsection{Why the phase may be averaged}

At fixed $s$, write $Z=bsu$, where $u$ is the cosine of the polar angle in scaled coordinates. For random directions, $|u|$ is uniform between 0 and 1. The phase thus runs uniformly from 0 to $\kappa=k_0bs$.

The condition $w>t$ holds in windows of half-width $\delta=\arcsin e^{-t/2}$ around the odd multiples of $\pi/2$. Their total length within $(0,\kappa)$ differs from the uniform-phase value $2\delta\kappa/\pi$ by at most $\delta$. The relative error in the fraction of directions with $w>t$ is therefore at most $\pi/(2\kappa)$, for every $t$. The same bound applies to the mean of $w$. For large $\kappa$ we may use a phase $\phi$ distributed uniformly over one period.

\subsection{The shift of the threshold}

At a given phase, connected neighbours satisfy $s\le(\xi-w)/2$. Setting the phase-averaged volume equal to the critical ball gives
\begin{equation}
\left\langle(\xi_c-w)^3\right\rangle=\xi_0^3 .
\label{eq:volume}
\end{equation}
Phases with $w>\xi_c$ give no connection. Their fraction is $(2/\pi)\arcsin e^{-\xi_c/2}$, which is smaller than every power of $1/\xi_c$ as $\xi_c$ grows, so they do not enter the expansion. Expanding for large $\xi_0$ yields
\begin{equation}
\xi_c=\xi_0+\langle w\rangle+O(1/\xi_0).
\end{equation}

It remains to average the logarithm. Let $Q=\int_0^{\pi/2}\ln\cos\phi\,d\phi$, which also equals $\int_0^{\pi/2}\ln\sin\phi\,d\phi$. Adding the two forms gives
\begin{equation}
2\,Q=\int_0^{\pi/2}\ln\frac{\sin2\phi}{2}\,d\phi
=Q-\frac{\pi}{2}\ln2 ,
\end{equation}
so $Q=-(\pi/2)\ln2$, and
\begin{equation}
\langle w\rangle=-\frac{2}{\pi}\int_0^{\pi/2}\ln\cos^2\phi\,d\phi
=-\frac{4}{\pi}\,Q=2\ln2 .
\end{equation}
This proves \eqref{eq:answer}.

\textbf{A trap to avoid.} Averaging the conductance factor first gives $\langle\cos^2\phi\rangle=1/2$ and suggests that the resistivity doubles. Percolation instead shifts a threshold in the logarithm of the resistance. The relevant factor is $\exp\langle-\ln\cos^2\phi\rangle=4$.

\section{Size in the compressed Si:P model}

The assumed model parameters are $m_t=0.2\,m_e$, $m_l=0.9\,m_e$, $E=45$ meV and $k_0=10\ \mathrm{nm^{-1}}$. They give $a=2.06$ nm and $b=0.970$ nm. The numbers below belong to this model.

It is convenient to specify the density through the length $d=N^{-1/3}$. For $d=20$ nm, the uncorrected exponent is $\xi_0=21.6$, and interference adds 1.39. The correction is 6.4\% of the exponent, although it changes the resistivity by a factor of 4.

\begin{center}
\begin{tabular}{cccc}
$d$ (nm) & $\xi_0$ & $\xi_0+\langle w\rangle$ & $\langle w\rangle/\xi_0$ (\%)\\
\hline
15 & 16.2 & 17.6 & 8.6\\
20 & 21.6 & 23.0 & 6.4\\
30 & 32.4 & 33.8 & 4.3
\end{tabular}
\end{center}

At all three densities the shift is less than a tenth of $\xi_0$. Its relative size falls as the donors move apart, because $\xi_0$ grows in proportion to $d$ while the shift stays constant.

The phase average can be checked with the same parameters. At $d=20$ nm and $s=s_c$, the phase range is $\kappa=105$ radians. The bound $\pi/(2\kappa)$ is 1.5\% of the shift.

The volume condition also shows how its own expansion continues. The Fourier series
\begin{equation}
w=2\ln2+2\sum_{n=1}^{\infty}\frac{(-1)^n}{n}\cos(2n\phi)
\end{equation}
gives a variance of $2\sum_n n^{-2}=\pi^2/3$. Equation \eqref{eq:volume} then supplies a next term $-\pi^2/(3\xi_0)$, equal to $-0.152$ at $d=20$ nm. This is a volume contribution alone. The linear-response argument does not determine the complete second-order correction, so the term is not added to the table.

\section{Consequences for reading data}

Suppose $\rho_0$ is independent of density, and plot $\ln\rho_3$ against $d$.

\begin{itemize}
\item \textbf{Slope.} It is $\alpha/(a^2b)^{1/3}$, or 1.08 per nanometre in the model. The first correction leaves it unchanged, so the slope still yields $a^2b$.
\item \textbf{Intercept.} It rises by $2\ln2$. An intercept interpreted with \eqref{eq:result} would assign this increase to $\rho_0$.
\item \textbf{One density.} If $\rho_0$ is known independently and $a^2b$ is inferred from one value of $\rho_3$, ignoring interference multiplies the inferred $a^2b$ by $[\xi_0/(\xi_0+2\ln2)]^3$. At $d=20$ nm this factor is 0.830.
\item \textbf{Direction.} The threshold belongs to the whole network, so its shift is common to currents along and across $z$. The ratio $\rho_\parallel/\rho_\perp=m_l/m_t$, equal to 4.50 in the single-valley model, relied on an isotropic scaled network. Since $w$ depends on $Z$, symmetry no longer guarantees that ratio when interference is included.
\end{itemize}

The isotropic leading exponent therefore survives the loss of the assumption. Valley interference first appears as a density-independent addition of $2\ln2$, under the premises of random donor positions, equal valley weights, large $\xi_0$ and many interference periods across the critical distance.